Effective oxygen transport in a Voronoi polycrystal by bounded finite volumes

**Two materials in a row**

Let oxygen diffuse along x through a repeating stack. Each period is 40 nm long and contains 37 nm of grain and 3 nm of grain boundary. The grain has permeability 1 and the boundary, for crossing, 0.1. What single permeability describes the stack?

Permeability is used because concentration c may jump where oxygen prefers one material. With local equilibrium and dilute oxygen, c = s u, where the segregation factor s is 1 in the grain and u is continuous. The flux is

J = −s D ∇u = −K ∇u, K = s D.

It is convenient to follow q = K∇u = −J. Impose a mean gradient G = 1 and write u = Gx + v, with v periodic. Let v be 0 at the left face of the grain slab and V at its right face. Periodicity brings v back to 0 across the boundary layer. The two values of q are

grain: q = 1·(1 + V/37)
boundary: q = 0.1·(1 − V/3).

In steady state nothing accumulates at the face between them, so the two are equal:

V(1/37 + 1/30) = −0.9, V = −14.91, q = 1 − 14.91/37 = 0.597.

Since G = 1, this q is the effective permeability. It equals 40/(37 + 3/0.1), the length divided by the summed resistances.

Now let the gradient run along the layers, with boundary permeability 1000 in that direction. The choice v = 0 already balances every control volume, because nothing varies along the gradient. The fluxes add by area:

K_parallel = (37·1 + 3·1000)/40 = 75.925.

The example also shows how a thin layer must be inserted. If a layer of zero geometric thickness carried the resistance 3/K_b while the grain kept its full 40 nm, a boundary made of grain material would give 40/(40 + 3) = 0.93 instead of 1. The grain must give up the width that the layer takes.

**One triangle by hand**

In two dimensions the unknowns sit at the corners of triangles, and u is linear in each triangle. Around each corner lies a control volume, bounded inside the triangle by lines from the edge midpoints to the centroid.

Take corners 1 = (0,0), 2 = (1,0), 3 = (0,1) and K = 1. The functions that equal 1 at one corner and 0 at the others have gradients

∇φ₁ = (−1,−1), ∇φ₂ = (1,0), ∇φ₃ = (0,1).

The dual boundary of corner 1 runs from midpoint (½,0) through the centroid to (0,½). Since q is constant in the triangle, only the total displacement (−½,½) matters. For counter-clockwise travel (dx,dy) the outward normal is (dy,−dx), so N₁ = (½,½). The outflow of J from this control volume is

−N₁·(u₁∇φ₁ + u₂∇φ₂ + u₃∇φ₃) = u₁ − ½u₂ − ½u₃.

For a general counter-clockwise triangle i, j, k of area A, the displacement between the midpoints is (x_k − x_j)/2. Hence N_i is half the outward normal of the opposite edge, with that edge's length. The gradient ∇φ_i is perpendicular to the same edge, points towards i, and has magnitude (edge length)/(2A). Therefore

N_i = −A ∇φ_i.

The flux matrix of the triangle is then

A_ij = −N_i·K∇φ_j = A ∇φ_i·K∇φ_j.

The left form conserves oxygen from one control volume to the next. The right form is the matrix of an energy, and this supplies an error bound below. The two forms, computed separately on a Voronoi mesh with an anisotropic boundary tensor, agree to 4·10⁻¹⁴ of the largest entry.

**The general problem**

Consider a film of columnar grains whose cross-section repeats with a period cell of area Ω. In a boundary with unit tangent t,

K_b = K_∥ tt^T + K_⊥(1 − tt^T).

Diffusion is linear, with no electric field and no reaction inside the film. The effective tensor K* is defined by ⟨J⟩ = −K*⟨∇u⟩, where ⟨ ⟩ is the average over the cell. For each of two unit vectors G, solve

∇·K(G + ∇v) = 0, v periodic,
K*G = ⟨K(G + ∇v)⟩.

In discrete form, zero net outflow from control volume i reads

Σ_j A_ij v_j = −Σ_triangles A ∇φ_i·K G.

One nodal value is set to zero, since a constant added to v changes no flux.

The geometry is built as follows.

1. Place seeds in the cell. A point p, measured from one seed, is closer to it than to a seed at d if |p|² ≤ |p − d|², that is, p·d ≤ |d|²/2. Cutting a large square by these half-planes, periodic images included, leaves the grain polygon.

2. Move each side inward by δ/2, where δ is the boundary width. If side k lies on n_k·x = b_k with outward unit normal n_k, the new corner solves n_k·x = b_k − δ/2 together with the same equation for the adjoining side.

3. Divide the inner polygon into triangles fanning out from an interior point. Fill each strip between inner and original side with thin elements. Two strips back to back form one boundary of width δ.

4. Place points on every side at the fractions (1 − cos(πi/n))/2. The set is symmetric about the middle, so both neighbouring grains produce the same points. Points that coincide modulo the period become one unknown.

5. Assemble the matrix, solve for the two directions of G, and average the flux.

A side shared by a grain and its own periodic image is not a boundary and receives no layer. This lets a single row of seeds produce slabs with the same procedure. Three unequal slabs, with layers of 1 nm in a period of 40 nm, K_∥ = 1000 and K_⊥ = 0.1, give 0.59701493 across and 75.925000 along, equal to the hand formulas to all printed digits. When grains and boundaries of the Voronoi mesh share one constant anisotropic tensor, that tensor is returned to within 1.2·10⁻¹⁴.

**An upper bound and a lower bound**

Let v be the discrete solution and z any other periodic, piecewise linear function. Multiplying the balance equations by the nodal values of z and summing gives

⟨∇z·K(G + ∇v)⟩ = 0.

With z = v, this turns the mean flux into an energy:

G·K_h G = ⟨(G + ∇v)·K(G + ∇v)⟩,

where K_h is the computed tensor. For a different trial function v + z the cross term vanishes, and the energy grows by ⟨∇z·K∇z⟩ ≥ 0. The solution therefore minimizes the energy among piecewise linear functions. The true solution minimizes it among all admissible functions, a larger set, so

G·K*G ≤ G·K_h G.

In the plane a lower bound follows by exchanging flux and gradient. Let R turn vectors by 90°, R(a,b) = (−b,a), and let e = G + ∇v be the true gradient, with q = K e. Define e′ = R q and q′ = R e. Then

curl e′ = ∂_x q_x + ∂_y q_y = 0,
div q′ = −∂_x e_y + ∂_y e_x = 0.

So e′ is a gradient and q′ a conserved flux, and they are related by

q′ = R K⁻¹ q = R K⁻¹ R^T e′ = (K/det K) e′.

The last step holds for a symmetric 2×2 matrix: inversion exchanges the diagonal entries, reverses the sign of the off-diagonal one and divides by det K, and the rotation undoes the exchange and the sign. The same algebra applied to ⟨q⟩ = K*⟨e⟩ shows that the medium K/det K has effective tensor K*/det K*.

Let M be the tensor computed for this dual medium. Being an upper bound,

M ≥ R K*⁻¹ R^T, so R^T M R ≥ K*⁻¹.

Inverting positive matrices reverses their order, hence

K* ≥ R^T M⁻¹ R = M/det M.

Two solutions thus enclose K* for the given geometry, apart from rounding. The error bar covers the mesh and not the physics.

**Two estimates for fast boundaries**

Suppose K_b is isotropic and much larger than K_g, with δ small compared with the grain size. In a honeycomb, three equal walls meet at 120°. Their unit tangents away from the junction sum to zero, so the linear potential u = G·x sends equal total currents into and out of every junction. It therefore solves the thin-wall network. A wall of length ℓ adds the energy δℓ(K_b − K_g)(G·t)². Averaging over two perpendicular directions of G replaces (G·t)² by ½, because t is a unit vector. With S the boundary length per area,

K* ≈ K_g + δ(K_b − K_g)S/2.

In an irregular network the linear potential need not balance the junctions, so there the formula is an estimate.

The second estimate keeps the width finite. Replace a grain and its share of boundary by a disc of radius r₁ with a coating out to r₂, and ask which surrounding medium K would not notice it. The potentials, each times cos θ, are A r inside, B r + C/r in the coating and G r outside. Write a = C/r₁² and f = r₁²/r₂² = 1 − φ, where φ is the boundary area fraction. Continuity of u and of radial flux gives

at r₁: A = B + a, K_g A = K_b(B − a)
at r₂: G = B + f a, K G = K_b(B − f a).

The first line yields a/B = β = (K_b − K_g)/(K_b + K_g). Dividing the two equations of the second line gives

K = K_b(1 − fβ)/(1 + fβ).

This value coincides with the Hashin–Shtrikman upper bound for isotropic two-phase media in the plane. Its bounding property is not proved here, and it serves below as an estimate.

For a honeycomb with 20 nm between grain centres, δ = 1 nm and K_b/K_g = 1089.2, the computed bounds on K*/K_g are 56.28 and 56.58. The coated disc gives 56.82 and the thin-wall formula 55.41. The latter lies below the lower bound, so at finite width it is not an upper limit.

**From steady flow to ingress**

When the profile changes slowly, u is nearly uniform within a grain and its boundaries. Oxygen stored per volume is then ⟨s⟩u, and conservation gives

⟨s⟩ ∂u/∂t = ∇·K*∇u, D* = K*/⟨s⟩.

A wave of wavenumber k along x should decay at the rate λ = k²D*. This was tested by computing the slowest decaying wave of the full polycrystal directly: at a wavelength of 100 periods its rate is 0.99975 of this formula.

The small deficit has a cause that can be estimated. Let u at the rim of a disc-shaped grain of radius R decay as exp(−λt). To first order in λ, the interior satisfies D_g∇²u = −λu_rim, so

u = u_rim[1 + λ(R² − r²)/(4D_g)].

The disc average of R² − r² is R²/2, so the grain holds an excess fraction λR²/(8D_g). This acts as extra storage and lowers the decay rate by the fraction

(1 − φ)λR²/(8D_g⟨s⟩).

The effective diffusivity is useful while this fraction is small.

**Lateral ingress into an HfO2 film**

Consider an unbiased anneal at 900 K of a polycrystalline HfO2 film that takes up oxygen from an exposed edge. Here c must be read as a dilute mobile species, such as excess oxygen, and not as the lattice oxygen of the oxide. The inputs are rough: grain diffusivity 10⁻¹⁵ cm²/s, boundary diffusivity 300 times larger, segregation energy 0.10 eV, grain size 20 nm and boundary width 1 nm. With kT = 0.07756 eV,

s_b = exp(0.10/0.07756) = 3.63, K_b/K_g = 3.63·300 = 1089.

The period of 80 nm holds 16 grains. Random seeds were moved ten times to the centroids of their cells, and structures with a side too short to carry its layer were redrawn, which favours regular grains. The result has S = 0.0953 nm⁻¹ and φ = 0.0931.

On the coarse mesh the mean of K*_xx and K*_yy, relative to K_g, lies between 52.69 and 53.61. On the fine mesh, with twice as many divisions in each direction, it lies between 53.02 and 53.34. The thin-wall formula gives

1 + 1.0·1088.2·0.09528/2 = 52.8,

and the coated disc 54.2. The midpoints of the bounds for the two directions are 53.9 along x and 52.4 along y; this sample is slightly anisotropic. For six other structures the midpoints on the coarse mesh have mean 53.1 and standard deviation 0.2, a spread smaller than the half-gap of about 0.5 between the coarse bounds.

Along the columns, u linear in z solves the problem, so areas add as in the parallel slab:

K_zz/K_g = (1 − 0.0931) + 0.0931·1089.2 = 102.3.

This is nearly twice the in-plane value, because every wall is aligned with z, while in the plane the factor ½ enters.

The mean storage factor is ⟨s⟩ = 0.9069 + 0.0931·3.63 = 1.245, so

D*_x = 10⁻¹⁵·53.94/1.245 = 4.3·10⁻¹⁴ cm²/s.

For an edge held at fixed u and a closed far end at w = 200 nm, the slowest mode is a quarter wave with k = π/(2w). Its decay time is

τ = 4w²/(π²D*_x) = 3.7·10³ s, about 1.0 h.

With D_g = 0.1 nm²/s and R² = (1 − φ)·400/π = 115 nm², the lag formula predicts a rate lower by 2.8 %. The direct eigenvalue, computed for a wave of wavelength 4w in the unbounded periodic polycrystal, gives 2.5 %; a real edge changes the rate by up to about one percent in either direction for this structure, depending on where it cuts the grains. The next mode, k = 3π/(2w), would decay nine times faster according to D*, but the first-order lag formula then gives about 25 %; the actual reduction is roughly 20 %, and the mode decays only about seven times faster. So D* describes the late stage of ingress, not the early profile.

**What real films change**

Grains tens of nanometres wide that span a film about 10 nm thick are a reasonable picture of crystallized HfO2. The diffusivities are far less certain, possibly by orders of magnitude, and τ varies inversely with D_g when all ratios are held fixed. A segregation energy larger by 0.05 eV multiplies K_b by 1.9. It also raises ⟨s⟩ to 1.55, so by the thin-wall formula D* grows only by a factor of about 1.5.

Another assumption with a large effect is that all boundaries are fast. Some boundaries, such as low-angle walls of separate dislocations, may offer little enhancement. In one random draw, boundaries making up 33 % of the boundary area were given the grain permeability. The mean K*/K_g fell from 53.2 to 12.8, a drop of 76 %. If this mean is used for the x direction and ⟨s⟩ is held fixed, the ingress time rises to about 4.4 h. This draw is strongly anisotropic, however, with K*/K_g about 15 along x and 9 along y, so the time along x is nearer 3.5 h.

A count suggests why the loss is so large. With three walls at each junction, N grains have 3N walls and 2N junctions. Removing one third of the walls leaves 2N walls for 2N junctions. A connected network with as many walls as junctions has just one closed loop. Random removal also cuts off pieces and so leaves somewhat more loops, but far fewer than the original N + 1. That the sample lies near the loss of connected fast paths is a conjecture from this count; one draw of 16 grains does not establish an average.

Anisotropic grains matter little here. Principal values 2 and 0.5 with random axes shift the midpoint by 0.4 %, or 0.23. Isotropic grains of the larger mean value 1.25 would shift it by about 0.25, as the coated-disc formula shows: the field in a grain is A/G = (1 + β)/(1 + fβ) = 1.05 times the mean, and f·1.05² ≈ 1.0. The shift thus mainly reflects the mean grain permeability, and the anisotropy takes back only about 0.02. The bounds with and without this anisotropy overlap, so they do not by themselves establish the shift.

A different variant gave a surprising result. Keeping K_∥ = 1089 but lowering K_⊥ to 0.01 throughout the layer leaves K*/K_g somewhere between 1.5 and 7.3. The mesh does not fix the value more closely, but the collapse is certain. Its origin appears at K_⊥ = 0. No flux then crosses the middle of a boundary, so each grain with its half-layers is an isolated body. For a conserved flux in such a body,

∫J_x dA = ∮ x J·n dℓ = 0,

and the mean flux vanishes. Oxygen can move quickly around its own grain but cannot pass to the next, so no steady flux remains. A boundary network therefore needs exchange across its own core, at least at the junctions.

This variant does not represent space-charge barriers on either side of a well-connected core. Those would hinder entry into the grains while leaving the core network intact. K* then changes little, but a barrier of width b and permeability K_s gives a grain the filling time Rb/(2K_s). For b = 1 nm and K_s = 0.01 K_g this is about 5·10³ s, longer than τ, so D* = K*/⟨s⟩ would no longer give the ingress rate. They may still matter: for 10¹⁹ doubly charged vacancies per cm³, compensated by electrons, and a relative permittivity of 20, both rough, the Debye length is 1.2 nm, comparable to δ. This assumes that every vacancy has given up both electrons to the conduction band. If the vacancy levels lie 1 eV or more below the band, few are ionized at 900 K and the length is at least 15 to 30 nm, depending on the conduction-band density-of-states mass (23 nm for levels at 1 eV and the free-electron mass, 15 nm for three times that mass); if fixed acceptors compensate the vacancies instead, it is 1.5 nm.

Charge matters even without bias. Vacancies and electrons that diffuse at different speeds set up an internal field that couples them, so the diffusivities used here must already include this coupling.

Bias is a further limit. For charge 2e, the ratio of drift to diffusion is 2eV/kT, where V is the voltage over the path. It is 0.26 for 10 mV along the film and 26 for 1 V across it, so the axial diffusivity alone does not describe a biased capacitor.

Finally, oxygen may leave through the film surfaces. If the loss per film area is κu, the balance gains a term −κu/h, with h = 10 nm the thickness. Loss matches the ingress rate when

κ = h⟨s⟩/τ = 10⁻⁶·1.245/3741 = 3.3·10⁻¹⁰ cm/s.

This takes u as uniform through the thickness. At this κ the ratio κh/D_g is 0.33, so the actual loss rate is a few percent lower. The purely lateral description requires κ well below this value. The remaining figures are in the numerical output.

Numbers as computed

```
box fluxes vs energy matrix, rel. error: 3.9e-14
homogeneous limit, largest error: 1.2e-14
slab test: period 40 nm, 3 layers of 1 nm
slab K_along, K_across (grain=1): 1000, 0.1
series slab: computed 0.59701493, formula 0.59701493
parallel slab: computed 75.925000, formula 75.925000
honeycomb K*/K_g bounds: 56.282 to 56.577
honeycomb Hashin-Shtrikman upper: 56.816
honeycomb thin-wall estimate: 55.409
temperature: 900 K, kT = 0.07756 eV
grain diffusivity: 1.0e-15 cm2/s
boundary/grain diffusivity: 300
segregation energy: 0.10 eV, factor s_b = 3.6306
boundary/grain permeability K_b/K_g: 1089.2
grains 16, size 20 nm, period 80 nm
boundary width: 1.0 nm
nodes, triangles coarse: 4992, 9984
nodes, triangles fine: 20736, 41472
boundary length per area: 0.09528 1/nm
boundary area fraction: 0.09307
coarse bounds of mean K*/K_g: 52.693 to 53.612
fine bounds of mean K*/K_g: 53.019 to 53.336
relative half-gap coarse, fine: 0.864 %, 0.298 %
K*/K_g xx, yy, xy: 53.944, 52.410, -0.158
mean in-plane K*/K_g: 53.177
thin-wall estimate: 52.840
Hashin-Shtrikman upper: 54.159
axial K_zz/K_g: 102.281
mean segregation factor <s>: 1.2448
long-wave decay rate / (k^2 K*/<s>): 0.999752
effective diffusivity along x: 4.333e-14 cm2/s
axial effective diffusivity: 8.216e-14 cm2/s
ingress length 200 nm, slowest time: 3741 s = 1.04 h
effects left out:
grain lag lowers ingress rate by: 2.48 %
special boundaries, share of boundary area: 32.9 %
  mean K*/K_g: 12.761 +- 0.053, change -76.0 %
grain tensors 2 and 0.5, random axes:
  mean K*/K_g: 53.408 +- 0.158, change 0.43 %
crossing permeability lowered to 0.01 K_g:
  mean K*/K_g: 4.406 +- 2.919, change -91.71 %
six other structures: mean 53.127, std 0.227
factor in K_b for 0.05 eV more segregation: 1.905
Debye length (1e19 cm^-3, eps_r 20, rough): 1.20 nm
drift/diffusion 2eV/kT, 10 mV lateral: 0.258
drift/diffusion 2eV/kT, 1 V across film: 25.8
film thickness: 10 nm
surface-loss coefficient equal to ingress: 3.33e-10 cm/s
```
